# Vacancy charge populations after a quench: two neutrality problems, one frozen total: a program that tests the result

```python
"""Oxygen-vacancy charge populations in an oxide after an anneal and a quench.

Result under test: (1) at the anneal temperature the vacancy total and the
Fermi level follow from site statistics plus charge neutrality; (2) after the
quench the total is kept and neutrality is solved again, with only electrons
redistributed among charge states 0, +1, +2 and the two bands.
Symbols: fermi = Fermi level above the valence edge (eV); c[q] = density of
vacancies of charge q (cm^-3); n, p = electrons, holes (cm^-3);
level_10 = (+/0) level, level_21 = (2+/+) level (eV); e_neutral = formation
energy of the neutral vacancy at the reservoir's oxygen potential (eV).
"""
import itertools
from typing import NamedTuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import gamma, logsumexp

KB = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100
CHARGE = np.array([0.0, 1.0, 2.0])
SPIN = np.array([1.0, 2.0, 1.0])


class Oxide(NamedTuple):
    gap: float = 5.8
    level_10: float = 3.4
    level_21: float = 3.6
    e_neutral: float = 1.2
    sites: float = 5.5e22
    acceptors: float = 1e19
    mass_e: float = 1.0
    mass_h: float = 1.0


def level_sums(ox):
    return np.array([0.0, ox.level_10, ox.level_10 + ox.level_21])


def band_density(mass, temp):
    """Effective density of states: atomic units inside, cm^-3 returned."""
    return 2 * (mass * KB * temp / HARTREE / (2 * np.pi))**1.5 / BOHR_CM**3


def carriers(ox, temp, fermi):
    n = band_density(ox.mass_e, temp) * np.exp((fermi - ox.gap) / (KB * temp))
    p = band_density(ox.mass_h, temp) * np.exp(-fermi / (KB * temp))
    return n, p


def vacancies(ox, temp, fermi, total=None):
    """Open system if total is None, otherwise fixed vacancy total."""
    energy = ox.e_neutral + CHARGE * fermi - level_sums(ox)
    log_w = np.log(SPIN) - energy / (KB * temp)
    log_sum = logsumexp(log_w)
    if total is None:
        return ox.sites * np.exp(log_w - np.logaddexp(0.0, log_sum))
    return total * np.exp(log_w - log_sum)


def solve(ox, temp, total=None):
    """Fermi level and vacancy densities from charge neutrality."""
    def log_ratio(fermi):
        n, p = carriers(ox, temp, fermi)
        c = vacancies(ox, temp, fermi, total)
        return np.log(p + CHARGE @ c) - np.log(n + ox.acceptors)
    fermi = brentq(log_ratio, -1.0, ox.gap + 1.0, xtol=1e-14, rtol=1e-14)
    return fermi, vacancies(ox, temp, fermi, total)


film = Oxide()
T_ANNEAL, T_ROOM = 1273.0, 300.0
fermi_a, c_a = solve(film, T_ANNEAL)
total = c_a.sum()
fermi_r, c_r = solve(film, T_ROOM, total)
n_a, p_a = carriers(film, T_ANNEAL, fermi_a)
n_r, p_r = carriers(film, T_ROOM, fermi_r)

# Test: site statistics against enumeration of every state of four sites.
crowded = film._replace(e_neutral=0.1)
trial_fermi = 3.45
site_charge = [None, 0, 1, 1, 2]  # oxygen, V0, V+ up, V+ down, V2+
open_sum, open_count = 0.0, np.zeros(3)
pair_sum, pair_count = 0.0, np.zeros(3)
for config in itertools.product(site_charge, repeat=4):
    found = [q for q in config if q is not None]
    energy = sum(crowded.e_neutral + q * trial_fermi - level_sums(crowded)[q]
                 for q in found)
    weight = np.exp(-energy / (KB * T_ANNEAL))
    count = np.array([found.count(q) for q in range(3)])
    open_sum += weight
    open_count += weight * count
    if len(found) == 2:
        pair_sum += weight
        pair_count += weight * count
assert np.allclose(open_count / open_sum / 4,
                   vacancies(crowded, T_ANNEAL, trial_fermi) / crowded.sites,
                   rtol=1e-10)
assert np.allclose(pair_count / pair_sum,
                   vacancies(crowded, T_ANNEAL, trial_fermi, 2.0), rtol=1e-10)

# Test: carrier densities against Fermi-Dirac quadrature of parabolic bands.
def fermi_dirac_density(mass, temp, distance):
    kt = KB * temp / HARTREE
    eta = distance / (KB * temp)
    integral = quad(lambda y: 2 * y * y / (np.exp(y * y + eta) + 1), 0, 8,
                    epsabs=0, epsrel=1e-10)[0]
    return np.sqrt(2) * (mass * kt)**1.5 / np.pi**2 * integral / BOHR_CM**3


for temp, fermi, n, p in ((T_ANNEAL, fermi_a, n_a, p_a),
                          (T_ROOM, fermi_r, n_r, p_r)):
    n_fd = fermi_dirac_density(film.mass_e, temp, film.gap - fermi)
    p_fd = fermi_dirac_density(film.mass_h, temp, fermi)
    assert abs(n_fd / n - 1) < 1e-6 and abs(p_fd / p - 1) < 1e-6

# Test: both stages against direct minimization of the free energy, in a
# narrow-gap case where carriers and vacancies have comparable densities.
narrow = Oxide(gap=0.6, level_10=0.30, level_21=0.35, e_neutral=0.3,
               sites=5e19, acceptors=5e18)
UNIT = 1e18


def free_energy(c, p, temp):
    """Free energy over kT and UNIT; electrons follow from neutrality."""
    n = p + CHARGE @ c - narrow.acceptors / UNIT
    sites = narrow.sites / UNIT
    if n <= 0 or c.sum() >= sites:
        return 1e9
    kt = KB * temp
    value = c @ (narrow.e_neutral - level_sums(narrow)) / kt
    value += c @ np.log(c / (SPIN * sites))
    value += (sites - c.sum()) * np.log1p(-c.sum() / sites)
    value += n * (narrow.gap / kt - 1
                  + np.log(n * UNIT / band_density(narrow.mass_e, temp)))
    value += p * (np.log(p * UNIT / band_density(narrow.mass_h, temp)) - 1)
    return value


def lowest(function, start):
    x = np.array(start, float)
    for _ in range(12):
        x = minimize(function, x, method="Nelder-Mead",
                     options=dict(xatol=1e-10, fatol=1e-13, maxiter=2000)).x
    return x


def split(x, amount):
    parts = np.exp(np.array([0.0, x[0], x[1]]))
    return amount * parts / parts.sum()


x_open = lowest(lambda x: free_energy(np.exp(x[:3]), np.exp(x[3]), T_ANNEAL),
                [1, 1, 2, 1])
narrow_fermi, narrow_c = solve(narrow, T_ANNEAL)
assert np.allclose(np.exp(x_open[:3]) * UNIT, narrow_c, rtol=1e-4)
narrow_total = narrow_c.sum()
x_fixed = lowest(lambda x: free_energy(split(x, narrow_total / UNIT),
                                       np.exp(x[2]), 700.0), [0.1, 0.1, 2])
assert np.allclose(split(x_fixed, narrow_total),
                   solve(narrow, 700.0, narrow_total)[1], rtol=1e-4)

# Test: slope of the net charge, whose fixed sign makes the root unique.
def net_charge(ox, temp, fermi, amount):
    n, p = carriers(ox, temp, fermi)
    return p - n + CHARGE @ vacancies(ox, temp, fermi, amount) - ox.acceptors


for ox, temp, amount in ((film, T_ANNEAL, None), (film, T_ROOM, total),
                         (narrow, T_ANNEAL, None), (narrow, 700.0, narrow_total)):
    fermi, c = solve(ox, temp, amount)
    assert abs(net_charge(ox, temp, fermi, amount)) < 1e-9 * ox.acceptors
    step = 1e-5
    numeric = (net_charge(ox, temp, fermi + step, amount)
               - net_charge(ox, temp, fermi - step, amount)) / (2 * step)
    pool = ox.sites if amount is None else amount
    spread = CHARGE**2 @ c - (CHARGE @ c)**2 / pool
    predicted = -(sum(carriers(ox, temp, fermi)) + spread) / (KB * temp)
    assert predicted < 0 and abs(numeric / predicted - 1) < 1e-5

# Test: quadratic for V+ when band carriers are negligible.
def mass_action_constant(ox, temp):
    return 4 * np.exp((ox.level_10 - ox.level_21) / (KB * temp))


def singly_charged(ox, temp, amount):
    k = mass_action_constant(ox, temp)
    a, b = amount - ox.acceptors / 2, ox.acceptors / 2
    root = np.sqrt((k * amount / 2)**2 + 4 * (1 - k / 4) * k * a * b)
    return 2 * k * a * b / (k * amount / 2 + root)


assert abs(singly_charged(film, T_ANNEAL, total) / c_a[1] - 1) < 1e-6
assert abs(singly_charged(film, T_ROOM, total) / c_r[1] - 1) < 1e-6

# Test: conserved combination and low-temperature limits for both signs of U.
assert abs((c_r[0] + c_r[1] / 2) / (c_a[0] + c_a[1] / 2) - 1) < 1e-6
c_cold = solve(film, 100.0, total)[1]
assert abs(c_cold[0] / (total - film.acceptors / 2) - 1) < 1e-3
assert abs(c_cold[2] / (film.acceptors / 2) - 1) < 1e-3
positive_u = film._replace(level_10=film.level_21, level_21=film.level_10)
c_pos_a = solve(positive_u, T_ANNEAL)[1]
total_pos = c_pos_a.sum()
assert total_pos < film.acceptors < 2 * total_pos
c_pos_cold = solve(positive_u, 100.0, total_pos)[1]
assert abs(c_pos_cold[1] / (2 * total_pos - film.acceptors) - 1) < 1e-3
assert abs(c_pos_cold[2] / (film.acceptors - total_pos) - 1) < 1e-3
c_pos_r = solve(positive_u, T_ROOM, total_pos)[1]

# Wrong procedure for contrast: total allowed to re-equilibrate at 300 K.
fermi_full, c_full = solve(film, T_ROOM)

# Sizes of neglected effects; inputs are rough typical values. The Debye
# length counts the acceptors as mobile screening charge; with fixed acceptors
# it is about 2.6 nm and the screening shift of V2+ about 0.06 eV.
entropy = 3.0
c_entropy = solve(film._replace(
    e_neutral=film.e_neutral - entropy * KB * T_ANNEAL), T_ANNEAL)[1]
permittivity = 20.0
eps = permittivity * const.epsilon_0
ionic = (CHARGE**2 @ c_a + film.acceptors) * 1e6
debye = np.sqrt(eps * const.k * T_ANNEAL / (const.e**2 * ionic))
shift = const.e / (8 * np.pi * eps * debye)
c_screen = solve(film._replace(level_10=film.level_10 + shift,
                               level_21=film.level_21 + 3 * shift), T_ANNEAL)[1]
pair_distance = 2.1
binding = 2 * const.e / (4 * np.pi * eps * pair_distance * 1e-10)
bending = 1.0
width = np.sqrt(2 * eps * bending / (const.e * film.acceptors * 1e6))
peak_field = 2 * bending / width / 1e8

thickness, hop, attempt = 100.0, 2.6, 1e13
barrier_neutral, barrier_double = 2.4, 0.7


def crossing_time(barrier, temp):
    diffusion = attempt * (hop * 1e-8)**2 / 6 * np.exp(-barrier / (KB * temp))
    return (thickness * 1e-7)**2 / diffusion


capture = 1e-15
depth = film.gap - film.level_21


def log_emission_time(temp):
    speed = 100 * np.sqrt(3 * const.k * temp / (film.mass_e * const.m_e))
    return depth / (KB * temp) - np.log(
        capture * speed * band_density(film.mass_e, temp))


t_electron = brentq(log_emission_time, 300, 1273)
c_electron = solve(film, t_electron, total)[1]
tunnel_mass, relaxation = 0.2, 0.5
neighbour = gamma(4 / 3) * (3 / (4 * np.pi * c_a[1]))**(1 / 3)
decay = np.sqrt(2 * tunnel_mass * depth / HARTREE)
tunnel_time = np.exp(2 * decay * neighbour / BOHR_CM) / attempt


def show(label, c):
    print(f"{label} V0,V+,V2+: {c[0]:.3e} {c[1]:.3e} {c[2]:.3e} cm^-3")


print(f"gap {film.gap} eV; (+/0) {film.level_10} eV; (2+/+) {film.level_21} eV")
print(f"neutral formation energy {film.e_neutral} eV")
print(f"O sites {film.sites:.2e}, acceptors {film.acceptors:.2e} cm^-3")
print(f"band masses e,h {film.mass_e} {film.mass_h} electron masses")
for temp in (T_ANNEAL, T_ROOM):
    print(f"T {temp:.0f} K: kT {KB*temp:.5f} eV, "
          f"Nc=Nv {band_density(1.0, temp):.3e} cm^-3, "
          f"K {mass_action_constant(film, temp):.4e}")
print(f"anneal Fermi level {fermi_a:.4f} eV")
show("anneal", c_a)
print(f"anneal n {n_a:.2e}, p {p_a:.2e} cm^-3")
print(f"frozen total {total:.4e} cm^-3 = {total*1e-24:.4e} per cubic angstrom")
print(f"vacant fraction of O sites {total/film.sites:.3e}")
print(f"quenched Fermi level {fermi_r:.4f} eV")
show("quenched 300 K", c_r)
print(f"quenched n {n_r:.2e}, p {p_r:.2e} cm^-3")
print("anneal shares V0,V+,V2+ (%):", *np.round(100 * c_a / total, 2))
print("quenched shares V0,V+,V2+ (%):", *np.round(100 * c_r / total, 2))
print(f"V0 + V+/2: anneal {c_a[0]+c_a[1]/2:.4e}, "
      f"quenched {c_r[0]+c_r[1]/2:.4e} cm^-3")
print(f"quadratic V+ at 300 K {singly_charged(film, T_ROOM, total):.4e} cm^-3")
show("wrong: total re-equilibrated at 300 K,", c_full)
print(f"its Fermi level {fermi_full:.4f} eV, total {c_full.sum():.4e} cm^-3")
show("levels swapped (U>0), anneal", c_pos_a)
show("levels swapped (U>0), 300 K", c_pos_r)
print(f"total with formation entropy {entropy:.0f} k: {c_entropy.sum():.3e} cm^-3")
print(f"relative permittivity {permittivity:.0f}; "
      f"anneal Debye length {debye*1e9:.2f} nm")
print(f"screening shift of V2+ {4*shift:.3f} eV; "
      f"total with it {c_screen.sum():.3e} cm^-3")
print(f"acceptor-V2+ binding at {pair_distance} angstrom {binding:.2f} eV")
print(f"depletion width at {bending:.0f} V bending {width*1e9:.1f} nm, "
      f"peak field {peak_field:.2f} MV/cm")
print(f"film {thickness:.0f} nm, hop {hop} angstrom, attempts {attempt:.0e} /s")
print(f"migration barriers V0 {barrier_neutral}, V2+ {barrier_double} eV")
print(f"V0 crossing time: 1273 K {crossing_time(barrier_neutral, 1273):.2e} s, "
      f"900 K {crossing_time(barrier_neutral, 900):.2e} s")
print(f"V2+ crossing time: 1273 K {crossing_time(barrier_double, 1273):.2e} s, "
      f"300 K {crossing_time(barrier_double, 300):.2e} s")
print(f"V+ emission depth {depth:.2f} eV, capture area {capture:.0e} cm2")
print(f"log10 of emission time in s at 300 K "
      f"{log_emission_time(300)/np.log(10):.1f}")
print(f"emission time reaches 1 s at {t_electron:.0f} K")
show("fixed total at that temperature,", c_electron)
print(f"V+ nearest-neighbour distance {neighbour*1e7:.2f} nm, "
      f"tunnel mass {tunnel_mass}")
print(f"tunnelling time without relaxation {tunnel_time:.1e} s")
print(f"with {relaxation} eV relaxation barrier at 300 K "
      f"{tunnel_time*np.exp(relaxation/(KB*T_ROOM)):.1e} s")
print("tests ok")
```

Running it gives:

```
gap 5.8 eV; (+/0) 3.4 eV; (2+/+) 3.6 eV
neutral formation energy 1.2 eV
O sites 5.50e+22, acceptors 1.00e+19 cm^-3
band masses e,h 1.0 1.0 electron masses
T 1273 K: kT 0.10970 eV, Nc=Nv 2.193e+20 cm^-3, K 6.4605e-01
T 300 K: kT 0.02585 eV, Nc=Nv 2.509e+19 cm^-3, K 1.7467e-03
anneal Fermi level 3.4201 eV
anneal V0,V+,V2+: 9.762e+17 1.625e+18 4.187e+18 cm^-3
anneal n 8.30e+10, p 6.32e+06 cm^-3
frozen total 6.7887e+18 cm^-3 = 6.7887e-06 per cubic angstrom
vacant fraction of O sites 1.234e-04
quenched Fermi level 3.4864 eV
quenched 300 K V0,V+,V2+: 1.728e+18 1.221e+17 4.939e+18 cm^-3
quenched n 3.41e-20, p 6.76e-40 cm^-3
anneal shares V0,V+,V2+ (%): 14.38 23.94 61.68
quenched shares V0,V+,V2+ (%): 25.45 1.8 72.75
V0 + V+/2: anneal 1.7887e+18, quenched 1.7887e+18 cm^-3
quadratic V+ at 300 K 1.2208e+17 cm^-3
wrong: total re-equilibrated at 300 K, V0,V+,V2+: 3.813e+02 1.825e+09 5.000e+18 cm^-3
its Fermi level 3.0203 eV, total 5.0000e+18 cm^-3
levels swapped (U>0), anneal V0,V+,V2+: 9.762e+17 6.502e+18 1.749e+18 cm^-3
levels swapped (U>0), 300 K V0,V+,V2+: 9.924e+15 8.435e+18 7.826e+17 cm^-3
total with formation entropy 3 k: 2.730e+19 cm^-3
relative permittivity 20; anneal Debye length 2.07 nm
screening shift of V2+ 0.070 eV; total with it 6.679e+18 cm^-3
acceptor-V2+ binding at 2.1 angstrom 0.69 eV
depletion width at 1 V bending 14.9 nm, peak field 1.35 MV/cm
film 100 nm, hop 2.6 angstrom, attempts 1e+13 /s
migration barriers V0 2.4, V2+ 0.7 eV
V0 crossing time: 1273 K 2.82e+02 s, 900 K 2.44e+06 s
V2+ crossing time: 1273 K 5.24e-05 s, 300 K 5.10e+04 s
V+ emission depth 2.20 eV, capture area 1e-15 cm2
log10 of emission time in s at 300 K 25.5
emission time reaches 1 s at 893 K
fixed total at that temperature, V0,V+,V2+: 1.171e+18 1.236e+18 4.382e+18 cm^-3
V+ nearest-neighbour distance 4.71 nm, tunnel mass 0.2
tunnelling time without relaxation 8.1e+00 s
with 0.5 eV relaxation barrier at 300 K 2.0e+09 s
tests ok
```
